# When coupling to HH2 makes the first light-hole subband electron-like

## The condition from HH2 alone

Take two hole levels that depend on an in-plane wavevector $k$. At $k=0$ one lies at energy $0$ and the other at $\Delta$. The first has an ordinary hole dispersion $\alpha k^2/2$ with $\alpha>0$. The second may be taken as flat. A coupling $ck$, linear in $k$, joins them:

$$H=\begin{pmatrix}\alpha k^2/2 & ck\\ ck & \Delta\end{pmatrix}.$$

An eigenvalue $E$ satisfies $(\alpha k^2/2-E)(\Delta-E)=c^2k^2$, which can be rearranged to

$$E=\frac{\alpha k^2}{2}-\frac{c^2k^2}{\Delta-E}.$$

For the level that starts at zero, $E$ is itself of order $k^2$. Replacing $\Delta-E$ by $\Delta$ therefore changes the result only at order $k^4$, and

$$E=\frac{k^2}{2}\left(\alpha-\frac{2c^2}{\Delta}\right)+O(k^4).$$

The curvature is negative when $0<\Delta<2c^2/\alpha$. If $\Delta$ is negative, the second level lies below the first and pushes it up, so the curvature becomes larger than $\alpha$. If $\Delta$ is positive but large, the downward push is too weak to overcome $\alpha$. The sign of the curvature thus depends on the order of the levels and on their distance, as well as on the presence of a coupling.

In a quantum well the first level is the lowest light-hole subband, LH1, and the second is the second heavy-hole subband, HH2. What remains is to find $\alpha$, $c$ and $\Delta$ from the valence band, and to show that no other term of order $k^2$ has been lost.

Energy here is hole energy, which increases into the valence band. A hole subband normally rises with $k$ on this scale. "Electron-like" means that its hole energy falls as $k$ leaves zero. On the usual electron energy scale the same subband then curves upward, as a conduction band does. Atomic units are used in the algebra, so $\hbar=m_0=1$, where $m_0$ is the free-electron mass. An inverse mass is defined by $E(k)=E(0)+k^2/(2m)$, and a negative $m$ is the electron-like case.

The top of the valence band in a diamond or zinc-blende crystal is built from three orbitals $X,Y,Z$ that transform as the coordinates do. To second order in the wavevector, and without the small terms due to missing inversion symmetry, cubic symmetry fixes the form of the Hamiltonian. Reflection $x\to-x$ changes the sign of $X$ and of $k_x$. Diagonal elements must therefore be even in each component, while the $XY$ element must be proportional to $k_xk_y$. Rotations of the cube make the coefficients equal for the three axes. Three constants remain, and the Luttinger parameters $\gamma_1,\gamma_2,\gamma_3$ are defined by

$$H_{XX}=\tfrac12\left[(\gamma_1+4\gamma_2)k_x^2+(\gamma_1-2\gamma_2)(k_y^2+k_z^2)\right],\qquad H_{XY}=3\gamma_3k_xk_y,$$

with the other elements obtained by exchanging axes. Spin-orbit coupling separates the six orbital and spin states into four with total angular momentum $3/2$ and two with $1/2$. The latter, the split-off states, are taken here to be far away in energy. With the growth axis $z$ along [001], the four states are

$$|\tfrac32\rangle=-\tfrac{1}{\sqrt2}(X+iY)\uparrow,\qquad |\tfrac12\rangle=\sqrt{\tfrac23}\,Z\uparrow-\tfrac{1}{\sqrt6}(X+iY)\downarrow,$$

$$|{-\tfrac12}\rangle=\sqrt{\tfrac23}\,Z\downarrow+\tfrac{1}{\sqrt6}(X-iY)\uparrow,\qquad |{-\tfrac32}\rangle=\tfrac{1}{\sqrt2}(X-iY)\downarrow.$$

States with $\pm3/2$ are called heavy holes and states with $\pm1/2$ light holes. The orbital Hamiltonian does not act on spin, so only parts with equal spin contribute to a matrix element.

Write $k^2=k_x^2+k_y^2$ for the in-plane part. For the heavy hole, the $XY$ terms cancel between $\langle X|-i\langle Y|$ and $|X\rangle+i|Y\rangle$, which leaves

$$H_{hh}=\tfrac12(H_{XX}+H_{YY})=\tfrac12\left[(\gamma_1+\gamma_2)k^2+(\gamma_1-2\gamma_2)k_z^2\right].$$

For the light hole, the weights are $2/3$ on $Z$ and $1/6$ on each of $H_{XX}$ and $H_{YY}$:

$$H_{ll}=\tfrac23H_{ZZ}+\tfrac16(H_{XX}+H_{YY}).$$

The coefficient of $k^2/2$ is $\tfrac23(\gamma_1-2\gamma_2)+\tfrac13(\gamma_1+\gamma_2)=\gamma_1-\gamma_2$. The coefficient of $k_z^2/2$ is $\tfrac23(\gamma_1+4\gamma_2)+\tfrac13(\gamma_1-2\gamma_2)=\gamma_1+2\gamma_2$. Hence

$$H_{ll}=\tfrac12\left[(\gamma_1-\gamma_2)k^2+(\gamma_1+2\gamma_2)k_z^2\right].$$

For positive $\gamma_2$, the light hole is light along $z$ but heavier than the heavy hole in the plane, before any coupling acts.

The element between $|\tfrac32\rangle$ and $|\tfrac12\rangle$ comes from the spin-up parts:

$$S=-\tfrac1{\sqrt3}(H_{XZ}-iH_{YZ})=-\sqrt3\,\gamma_3k_-k_z,\qquad k_-=k_x-ik_y.$$

The element between $|{-\tfrac12}\rangle$ and $|{-\tfrac32}\rangle$ is $+\sqrt3\gamma_3k_-k_z$ by the same calculation with spin-down parts. Between $|\tfrac32\rangle$ and $|{-\tfrac12}\rangle$ one finds

$$R=-\tfrac{1}{2\sqrt3}(H_{XX}-H_{YY}-2iH_{XY}).$$

Since $H_{XX}-H_{YY}=3\gamma_2(k_x^2-k_y^2)$, this is

$$R=-\tfrac{\sqrt3}{2}\left[\gamma_2(k_x^2-k_y^2)-2i\gamma_3k_xk_y\right].$$

The element between $|\tfrac12\rangle$ and $|{-\tfrac32}\rangle$ is also $R$. The two light-hole states have no direct coupling: the spin-up part gives $+\tfrac13(H_{XZ}-iH_{YZ})$ and the spin-down part gives the same with the opposite sign. The two heavy-hole states have opposite spin and are not coupled either.

Now place the holes in a well of width $L$ with hard walls at $z=0$ and $z=L$. The parameters $\gamma_i$ are constant inside, so replacing $k_z$ by $-i\,d/dz$ raises no question of operator order. At $k=0$ both $S$ and $R$ vanish, and heavy and light holes separate. Their envelopes are the same functions,

$$\varphi_n(z)=\sqrt{\tfrac2L}\,\sin\frac{n\pi z}{L},$$

because the mass changes the energy of a hard-wall state but not its shape. Biaxial strain moves the light-hole edge relative to the heavy-hole edge. Let $\delta$ be the amount by which it lowers the light-hole energy. In III–V wells $\delta$ is positive for in-plane tension. A shift common to all holes has no effect on the curvature and is omitted. Then

$$E_{HHn}=\frac{\pi^2}{2L^2}(\gamma_1-2\gamma_2)n^2,\qquad E_{LH1}=\frac{\pi^2}{2L^2}(\gamma_1+2\gamma_2)-\delta.$$

For $n=2$ the first bracket is multiplied by four, and $4(\gamma_1-2\gamma_2)-(\gamma_1+2\gamma_2)=3\gamma_1-10\gamma_2$. The gap is

$$\Delta=E_{HH2}-E_{LH1}=\frac{\pi^2}{2L^2}(3\gamma_1-10\gamma_2)+\delta.$$

The coupling $S$ contains one derivative along $z$. The required integral is

$$p_n=\langle\varphi_n|\tfrac{d}{dz}|\varphi_1\rangle=\frac2L\int_0^\pi\sin nx\,\cos x\,dx,\qquad x=\frac{\pi z}{L}.$$

Using $2\sin nx\cos x=\sin(n+1)x+\sin(n-1)x$, the integral vanishes for odd $n$. For even $n$ each sine integrates to two divided by its index, so

$$p_n=\frac1L\left(\frac{2}{n+1}+\frac{2}{n-1}\right)=\frac{4n}{L(n^2-1)}.$$

In particular $p\equiv p_2=8/(3L)$. The selection rule is parity. The derivative turns the even envelope of LH1 into an odd function, which overlaps with HH2 and HH4 but not with HH1.

To obtain the energy of LH1 at small $k$, start from its $|\tfrac12\rangle$ state with amplitude one. The element to the state $|\tfrac32\rangle$ of HH$n$ is $M_n=i\sqrt3\gamma_3k_-p_n$, and $|M_n|^2=3\gamma_3^2k^2p_n^2$ because $|k_-|^2=k^2$. To lowest order the admixed amplitude is $a_n=-M_n/(E_{HHn}-E_{LH1})$, and the energy changes by $M_n^*a_n$. With HH2 alone,

$$E=E_{LH1}+\frac{k^2}{2}(\gamma_1-\gamma_2)-\frac{3\gamma_3^2p^2k^2}{\Delta}.$$

Comparison with $k^2/(2m)$ gives

$$\frac1m=\gamma_1-\gamma_2-\frac{6\gamma_3^2p^2}{\Delta}.$$

This is the two-level result with $\alpha=\gamma_1-\gamma_2$ and $c=\sqrt3\gamma_3p$.

No other process enters at order $k^2$, apart from $S$ coupling to higher heavy-hole subbands. The term $R$ is already of order $k^2$, so it changes the energy at order $k^4$ unless LH1 is degenerate with the state to which it couples. The in-plane kinetic term does not mix different envelopes. A path from one spin state of LH1 to the other would need one $S$ and one $R$. It is of order $k^3$, and it vanishes here by parity, since $S$ changes the parity of the envelope and $R$ preserves it. Both spin states therefore have the same curvature. That curvature is also the same in every in-plane direction, even for $\gamma_2\neq\gamma_3$.

Assume $\gamma_1>\gamma_2$, so that LH1 is hole-like without the coupling. For $\Delta<0$ the last term in $1/m$ is positive, and HH2 makes the subband more hole-like. For $\Delta>0$, multiplying $1/m<0$ by $\Delta$ preserves the inequality. The condition is therefore

$$0<\Delta<\Delta_c,\qquad \Delta_c=\frac{6\gamma_3^2p^2}{\gamma_1-\gamma_2}=\frac{128\,\gamma_3^2}{3L^2(\gamma_1-\gamma_2)},$$

where the last form uses $p^2=64/(9L^2)$. In terms of the critical gap, $1/m=(\gamma_1-\gamma_2)(1-\Delta_c/\Delta)$.

Without strain, both $\Delta$ and $\Delta_c$ are proportional to $1/L^2$, and the width drops out. The two requirements become

$$3\gamma_1>10\gamma_2,\qquad 256\gamma_3^2>3\pi^2(3\gamma_1-10\gamma_2)(\gamma_1-\gamma_2).$$

The first puts HH2 deeper than LH1, and the second puts it close enough. With strain, multiplying the window by $L^2$ gives

$$0<\frac{\pi^2}{2}(3\gamma_1-10\gamma_2)+L^2\delta<\frac{128\gamma_3^2}{3(\gamma_1-\gamma_2)}.$$

For given Luttinger parameters and hard walls, the design variable is thus the product $L^2\delta$. A narrow well needs a larger strain shift than a wide one to leave the window. The limits of this window assume that HH2 alone matters and that LH1 does not coincide with HH1.

## All subbands, limits and a worked well

The symbols carried over are these. Hole energy is positive, $k$ is the in-plane wavevector, and $\gamma_1,\gamma_2,\gamma_3$ are the Luttinger parameters. A well of width $L$ has heavy-hole subbands HH$n$ and a first light-hole subband LH1, which strain lowers by $\delta$. The gap is $\Delta=E_{HH2}-E_{LH1}$ at $k=0$, and $p=|\langle HH2|d/dz|LH1\rangle|$, equal to $8/(3L)$ for hard walls. HH2 alone gives $1/m=(\gamma_1-\gamma_2)(1-\Delta_c/\Delta)$ with $\Delta_c=6\gamma_3^2p^2/(\gamma_1-\gamma_2)$. LH1 is electron-like for $0<\Delta<\Delta_c$.

The higher even subbands act in the same way as HH2, so their second-order terms add:

$$\frac1m=\gamma_1-\gamma_2-6\gamma_3^2\sum_{n=2,4,\ldots}\frac{p_n^2}{E_{HHn}-E_{LH1}},\qquad p_n=\frac{4n}{L(n^2-1)}.$$

Define $w=\gamma_1-2\gamma_2$ and

$$\nu^2=\frac{\gamma_1+2\gamma_2-2L^2\delta/\pi^2}{w}.$$

The denominators are then $(\pi^2w/2L^2)(n^2-\nu^2)$, and

$$\frac1m=\gamma_1-\gamma_2-\frac{192\gamma_3^2}{\pi^2w}\,\Sigma,\qquad \Sigma=\sum_{n\ \mathrm{even}}\frac{n^2}{(n^2-1)^2(n^2-\nu^2)}.$$

Partial fractions in the variable $n^2$ split each term of $\Sigma$ into

$$\frac{\nu^2}{(1-\nu^2)^2}\left[\frac1{n^2-\nu^2}-\frac1{n^2-1}\right]+\frac{1}{1-\nu^2}\,\frac{1}{(n^2-1)^2}.$$

The expansion of the cotangent in its poles gives

$$T(\nu)=\sum_{n\ \mathrm{even}}\frac1{n^2-\nu^2}=\frac1{2\nu^2}-\frac{\pi}{4\nu}\cot\frac{\pi\nu}{2}.$$

Hence $T(1)=1/2$. Differentiating with respect to $\nu^2$ at $\nu=1$ gives $\sum(n^2-1)^{-2}=\pi^2/16-1/2$. Insertion yields

$$\Sigma=\frac{\tfrac12-\tfrac{\pi\nu}{4}\cot\tfrac{\pi\nu}{2}-\tfrac{\nu^2}{2}}{(1-\nu^2)^2}+\frac{\pi^2/16-1/2}{1-\nu^2}.$$

The terms $\tfrac12(1-\nu^2)$ in the first numerator cancel the $-1/2$ in the second. The result is

$$\frac1m=\gamma_1-\gamma_2-\frac{12\gamma_3^2}{w(1-\nu^2)}+\frac{48\gamma_3^2\,\nu\cot(\pi\nu/2)}{\pi w(1-\nu^2)^2}.$$

For $\delta=0$ one has $1-\nu^2=-4\gamma_2/w$ and $w\nu=\sqrt{\gamma_1^2-4\gamma_2^2}$, so for $\gamma_2\neq0$

$$\frac1m=\gamma_1-\gamma_2+\frac{3\gamma_3^2}{\gamma_2}+\frac{3\gamma_3^2\sqrt{\gamma_1^2-4\gamma_2^2}}{\pi\gamma_2^2}\cot\frac{\pi\nu}{2}.$$

An implementation must handle three cases separately. If strong tension makes $\nu^2=-\mu^2$ negative, replace $\nu\cot(\pi\nu/2)$ by $\mu\coth(\pi\mu/2)$. At $\nu=0$ use the common limit of both expressions, $2/\pi$. Near $\nu=1$ the closed form subtracts large numbers, and the direct sum is safer. At $\nu=1$ itself LH1 coincides with HH1. The term $R$ then acts at first order and changes the coefficient of $k^2$, so neither form gives the curvature.

The pole at $\nu=2$ is the crossing with HH2. For $\Delta>0$ every denominator in the sum is positive. The terms with $n\geq4$ then push LH1 further down and widen the window. As $\delta$ grows, every term shrinks steadily, and $1/m$ rises from $-\infty$ at $\Delta=0$ towards $\gamma_1-\gamma_2$. It passes through zero once, so the window keeps a single upper edge. When LH1 lies above HH2 and approaches HH4 from below, HH4 can produce a separate electron-like range.

For a numerical case take $\gamma_1=7$, $\gamma_2=2$, $\gamma_3=3$, $L=10$ nm and a tensile shift $\delta=0.010$ eV. Results in atomic units are converted with $\hbar^2/m_0=0.0762$ eV nm². The energy unit of the hard-wall levels is $\pi^2\hbar^2/(2m_0L^2)=0.00376$ eV, so

$$E_{LH1}=11(0.00376)-0.010=0.0314\ \mathrm{eV},\qquad E_{HH2}=12(0.00376)=0.0451\ \mathrm{eV}.$$

HH1 lies at $0.0113$ eV. The gap is $\Delta=0.0138$ eV, and the critical gap is

$$\Delta_c=\frac{128\times9}{3\times5}\,\frac{0.0762}{100}=0.0585\ \mathrm{eV}.$$

The well is inside the window. HH2 alone gives $1/m=5(1-0.05852/0.01376)\approx-16.3$ in units of $1/m_0$. For the full sum, $\nu^2=(11-0.010/0.00376)/3=2.78$. The three parts of the closed form are $5$, $+20.2$ and $-41.9$, which add to $-16.7$. The in-plane mass is $-0.060\,m_0$, and the coefficient of $k^2$ in the energy is $-0.635$ eV nm², or $-63.5$ eV Å². If HH2 is removed and all other subbands are kept, $1/m$ is $+4.6$. In this well the reversal is therefore due to HH2.

The table changes the strain shift and holds width and Luttinger parameters fixed. The last column comes from numerical diagonalization of the four-band Hamiltonian in 40 sine functions, with the curvature taken from the energies at $k=0$ and $k=0.0005$ nm⁻¹.

| $\delta$ (eV) | $\Delta$ (eV) | HH2 alone, $m_0/m$ | All, $m_0/m$ |
|---:|---:|---:|---:|
| −0.020 | −0.016 | +23.0 | +22.5 |
| 0 | 0.004 | −72.8 | −73.2 |
| 0.010 | 0.014 | −16.3 | −16.7 |
| 0.050 | 0.054 | −0.4 | −0.8 |
| 0.090 | 0.094 | +1.9 | +1.6 |

The sign is positive when HH2 is shallower than LH1, negative inside the window and positive again beyond it. Including all subbands moves the upper edge from $\Delta=0.0585$ eV to $0.0624$ eV, which corresponds to $\delta=0.0586$ eV. At that shift LH1 already lies below HH1 in hole energy and is the ground subband.

The large value at $\delta=0$ does not describe a wide parabolic band. With $c=\sqrt3\gamma_3p$, the two-level model including the in-plane kinetic energy of HH2 has the lower branch

$$E=E_{LH1}+\frac\Delta2+\frac{\gamma_1k^2}{2}-\sqrt{\left(\frac{\Delta+\gamma_2k^2}{2}\right)^2+c^2k^2}.$$

If $\gamma_2k^2$ is small beside $\Delta$, the downward shift due to coupling is

$$\sqrt{\frac{\Delta^2}{4}+c^2k^2}-\frac\Delta2=\frac{c^2k^2}{\Delta}\left(1-\frac{c^2k^2}{\Delta^2}+\cdots\right).$$

The parabola therefore requires $k\ll\Delta/c$. A smaller gap gives a larger curvature over a shorter range. At $\Delta=0$ the mass loses its meaning, and the two levels separate linearly, as $\pm ck$. In the example geometry $c=0.106$ eV nm. With $\delta=0.010$ eV, the coupling shift is reduced by about ten percent at $k=\sqrt{0.1}\,\Delta/c=0.041$ nm⁻¹. Diagonalization along [100] gives a total change in the energy of LH1 at this $k$ that is $0.88$ of the parabolic prediction.

At large $k$ the root in the two-level branch grows as $\gamma_2k^2/2$ for positive $\gamma_2$, apart from slower terms. The leading part of the energy is then $(\gamma_1-\gamma_2)k^2/2$, which rises. An electron-like LH1 must therefore turn back within this model and have a minimum of hole energy away from $k=0$. Diagonalization with 16 sine functions on a grid of $0.005$ nm⁻¹ places the minimum of the second doublet near $0.165$ nm⁻¹ along [100] and $0.150$ nm⁻¹ along [110]. Its depths below the value at $k=0$ are $5.55$ and $4.80$ meV. The two-level branch alone has its minimum near $0.20$ nm⁻¹, $5.8$ meV deep. The term $R$ also matters for the position and the depth: without it the four-band doublet keeps falling to about $0.22$ nm⁻¹, where it is $7.6$ meV down in both directions. The anisotropy appears here although the curvature at $k=0$ is isotropic, because $R$ depends on direction when $\gamma_2\neq\gamma_3$ and acts beyond order $k^2$.

In this example, finite barriers change the result far more than the higher subbands do. In a symmetric well with constant $\gamma_i$, the second-order sum still holds if the levels and derivative elements come from the actual envelopes at $k=0$. These solve

$$-\frac w2f_h''+Vf_h=E_hf_h,\qquad -\frac{\gamma_1+2\gamma_2}{2}f_l''+(V-\delta_w)f_l=E_lf_l,$$

where $V$ is the barrier potential and $\delta_w$ equals $\delta$ in the well and zero outside. For barriers of $0.15$ eV, an expansion in 80 sine functions of a 40 nm box gives $\Delta=0.0190$ eV and $p=0.176$ nm⁻¹. The hard-wall values are $0.0138$ eV and $0.267$ nm⁻¹. The critical gap falls with $p^2$ to $0.0255$ eV, and HH2 alone gives

$$\frac{m_0}{m}=5\left(1-\frac{0.0255}{0.0190}\right)\approx-1.7.$$

All subbands give $-2.0$. The sign survives, but the magnitude is about one eighth of the hard-wall value. The margin also becomes small. If $p$ were held fixed, a further increase of about $6$ meV in the gap would reach the upper edge set by HH2 alone. With all subbands and the actual envelopes the edge lies at $\delta\approx0.019$ eV, where $\Delta\approx0.028$ eV and LH1 has already passed below HH1.

Two other neglected effects change the hard-wall value less than finite barriers do. Adding a split-off band at $0.34$ eV changes the hard-wall value from $-16.7$ to $-15.6$, and the finite-barrier value from $-2.0$ to $-2.2$. A field of $0.05$ MV/cm along $z$ in the hard-wall four-band well gives $-14.1$, averaged over the LH1 pair. With the finite barriers the same field changes the four-band value from about $-2.0$ to about $-0.9$, so it removes more than half of the remaining negative curvature. A field breaks parity, so HH1 can then couple to LH1 at order $k$, and the selection rule for symmetric wells no longer applies.

The parameters are rough values in the regime of a GaAs well with AlGaAs barriers. Such a well is nearly unstrained, so the shift of $0.010$ eV stands for a well under deliberate tension, for example one containing some phosphorus on a GaAs substrate. Of the corrections to the hard-wall example computed here, finite barriers are the largest: they move $m_0/m$ from $-16.7$ to about $-2$. The unstrained hard-wall case is also sensitive to the band parameters. For the values used, $3\gamma_1-10\gamma_2$ is $21-20=1$, and raising $\gamma_2$ from $2.0$ to $2.1$ closes the gap. A prediction for a specific well needs its measured or computed band parameters, its actual barriers and any electric field along $z$. Differences in $\gamma_i$ between well and barrier, mixing at the interfaces and bulk inversion asymmetry are not included here.

Temperature limits the use of the negative mass in transport. At 300 K the thermal energy is $25.9$ meV, about five times the depth of the off-centre minimum in the hard-wall well. Thermally spread holes therefore sample energies well outside the parabola. For nondegenerate holes in the hard-wall well, the occupation of an LH1 state at $k=0$ relative to an HH1 state at $k=0$ is $\exp(-0.0201/0.0259)=0.46$, so both subbands matter. The same factor for HH2 is $\exp(-0.0338/0.0259)=0.27$, which is not negligible either. With the finite barriers the limit is much stricter: LH1 lies only $5.2$ meV above HH1, the two factors become $0.82$ and $0.39$, and the off-centre minimum, near $0.06$ to $0.07$ nm⁻¹, is only about $0.2$ meV deep along [100] and $0.1$ meV along [110]. A mobility calculation at this temperature should use the full dispersion of all thermally occupied subbands.

In code, first solve the two envelope equations at $k=0$ and evaluate the sum. Reject the result if LH1 is nearly degenerate with HH1 or with an HH$n$ to which it couples. If the curvature is instead extracted from a four-band diagonalization, choose $k$ well below $|\Delta|/c$ and follow LH1 by the overlap of its eigenvectors with those at $k=0$. Then halve $k$ and check that the result does not change, because a nearby HH1 can shorten the parabolic range further. Ordering by energy alone can exchange subbands at a crossing. With energies in eV and lengths in nm, the second-order sum in $m_0/m$ carries one factor $\hbar^2/m_0$, because each denominator is an energy in eV while $p_n^2$ is in nm⁻².
